# Debye length, plasma period and a resolved particle-in-cell grid: test program

```python
"""
Result under test, in atomic units (electron mass = charge = hbar = 1):
    Debye length      lambda = sqrt(T / (4 pi n))
    plasma frequency  w = sqrt(4 pi n),  plasma period P = 2 pi / w
    explicit particle-in-cell choice: dx = lambda / 2, dt = 0.1 / w
n is electron density and T is k_B times electron temperature.
Ions are fixed; electrons are classical, collisionless and unmagnetized.
The grid and step are accuracy choices; leapfrog stability needs w dt < 2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

bohr_m = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_au_s = const.physical_constants["atomic unit of time"][0]
bohr_angstrom = bohr_m / const.angstrom
time_au_ps = time_au_s / 1e-12

density_si = 1e16
temperature_ev = 3.0
density = density_si * bohr_m**3
temperature = temperature_ev / hartree_ev
debye = np.sqrt(temperature / (4 * np.pi * density))
frequency = np.sqrt(4 * np.pi * density)
period = 2 * np.pi / frequency
thermal_speed = np.sqrt(temperature)
grid_ratio = 0.5
step_ratio = 0.1
cell = grid_ratio * debye
step = step_ratio / frequency

# Unit check through the SI forms.
debye_si = np.sqrt(const.epsilon_0 * temperature_ev
                   / (density_si * const.e))
frequency_si = np.sqrt(density_si * const.e**2
                       / (const.epsilon_0 * const.m_e))
assert abs(debye * bohr_m / debye_si - 1) < 1e-7
assert abs(frequency / time_au_s / frequency_si - 1) < 1e-7


def screening_distance(start_over_temperature):
    """Distance for the nonlinear potential to fall by a factor e."""
    start = start_over_temperature * temperature

    def inverse_slope(scale):
        potential = start * scale
        reduced = potential / temperature
        slope_squared = (8 * np.pi * density * temperature
                         * (np.expm1(reduced) - reduced))
        return abs(start) / np.sqrt(slope_squared)

    return quad(inverse_slope, np.exp(-1), 1, epsrel=1e-9)[0]


weak_distance = screening_distance(-0.01)
strong_distance = screening_distance(-1.0)
# The remaining difference is the first nonlinear correction.
assert abs(weak_distance / debye - 1) < 2e-3


def sheet_period():
    """Oscillation period from explicit sums of forces between sheets."""
    count = 20
    spacing = 1e-4 / bohr_m
    length = count * spacing
    rest = (np.arange(count) + 0.5) * spacing
    displacement = 0.1 * spacing * np.sin(2 * np.pi * rest / length)
    sheet_charge = density * spacing
    probe = 4

    def motion(time, state):
        position, velocity = state[:count], state[count:]
        signs = np.sign(position[:, None] - position[None, :])
        field = (4 * np.pi * density * (position - length / 2)
                 - 2 * np.pi * sheet_charge * signs.sum(axis=1))
        return np.concatenate((velocity, -field))

    def crossing(time, state):
        return state[probe] - rest[probe]

    crossing.direction = -1
    initial = np.concatenate((rest + displacement, np.zeros(count)))
    solution = solve_ivp(motion, (0, 2e-9 / time_au_s), initial,
                         method="DOP853", rtol=1e-10, atol=1e-10,
                         events=crossing)
    times = solution.t_events[0]
    assert len(times) >= 2
    return times[1] - times[0]


measured_period = sheet_period()
assert abs(measured_period / period - 1) < 1e-5


def leapfrog_path(ratio, count):
    """Positions of an oscillator of unit frequency, started at rest."""
    path = np.empty(count)
    path[0] = 1.0
    path[1] = 1.0 - ratio**2 / 2
    for index in range(1, count - 1):
        path[index + 1] = ((2 - ratio**2) * path[index]
                           - path[index - 1])
    return path


path = leapfrog_path(step_ratio, 20000)
before = np.where((path[:-1] > 0) & (path[1:] <= 0))[0]
crossings = before + path[before] / (path[before] - path[before + 1])
measured_leap = (2 * np.pi * (len(crossings) - 1)
                 / ((crossings[-1] - crossings[0]) * step_ratio))
formula_leap = 2 * np.arcsin(step_ratio / 2) / step_ratio
assert abs(measured_leap - formula_leap) < 1e-6
assert abs((measured_leap - 1) / (step_ratio**2 / 24) - 1) < 0.01
stable_peak = np.max(np.abs(leapfrog_path(1.99, 500)))
unstable_peak = np.max(np.abs(leapfrog_path(2.01, 500)))
assert stable_peak < 1.01 and unstable_peak > 1e6


def grid_screening_length(ratio):
    """Decay length from a linear solve, in Debye lengths."""
    count = int(round(40 / ratio))
    bands = np.ones((3, count))
    bands[1] = -2 - ratio**2
    source = np.zeros(count)
    source[0] = -1.0
    potential = solve_banded((1, 1), bands, source)
    first, last = int(2 / ratio), int(8 / ratio)
    return ((last - first) * ratio
            / np.log(potential[first] / potential[last]))


measured_screen = grid_screening_length(grid_ratio)
formula_screen = grid_ratio / (2 * np.arcsinh(grid_ratio / 2))
assert abs(measured_screen - formula_screen) < 1e-9
assert abs((measured_screen - 1) / (grid_ratio**2 / 24) - 1) < 0.03

cell_crossing = thermal_speed * step / cell
speed_limit = 1 / cell_crossing
fast_fraction = 2 * quad(lambda speed: np.exp(-speed**2 / 2)
                         / np.sqrt(2 * np.pi), speed_limit, np.inf)[0]
generator = np.random.default_rng(12)
samples = generator.normal(size=2000000)
sample_fraction = np.mean(np.abs(samples) * step_ratio > grid_ratio)
assert sample_fraction < 5e-6 and fast_fraction < 1e-6

# Full particle runs use Debye length, 1/w and thermal speed as units.
box = 320.0
particle_count = 16000
run_steps = 3000
start_velocity = generator.normal(size=particle_count)
start_velocity -= start_velocity.mean()
start_velocity /= start_velocity.std()


def particle_run(width):
    """Final kinetic temperature divided by its initial value."""
    cells = int(round(box / width))
    position = ((np.arange(particle_count) + 0.5)
                * box / particle_count)
    velocity = start_velocity.copy()
    wave = 2 * np.pi * np.fft.rfftfreq(cells, d=width)
    laplacian = (2 * np.sin(wave * width / 2) / width)**2
    laplacian[0] = 1.0
    weight = box / (particle_count * width)
    record = []
    for index in range(run_steps):
        scaled = position / width
        whole = np.floor(scaled).astype(np.int64)
        right_weight = scaled - whole
        left = whole % cells
        right = (left + 1) % cells
        electron = weight * (
            np.bincount(left, 1 - right_weight, minlength=cells)
            + np.bincount(right, right_weight, minlength=cells))
        transform = np.fft.rfft(1 - electron) / laplacian
        transform[0] = 0
        potential = np.fft.irfft(transform, n=cells)
        field = (np.roll(potential, 1) - np.roll(potential, -1))
        field /= 2 * width
        local = ((1 - right_weight) * field[left]
                 + right_weight * field[right])
        velocity -= step_ratio * local
        position = (position + step_ratio * velocity) % box
        if index >= run_steps - 200:
            record.append(np.mean(velocity**2))
    return np.mean(record)


fine_heat = particle_run(grid_ratio)
middle_heat = particle_run(2.0)
coarse_heat = particle_run(20.0)

debye_angstrom = debye * bohr_angstrom
period_ps = period * time_au_ps
cell_angstrom = cell * bohr_angstrom
step_ps = step * time_au_ps
gap_angstrom = 2e8

print(f"Electron density: {density_si * 1e-30:.3e} angstrom^-3")
print(f"Electron temperature: {temperature_ev:.3f} eV")
print(f"Density in atomic units: {density:.5e} bohr^-3")
print(f"Temperature in atomic units: {temperature:.6f} hartree")
print(f"Debye length in atomic units: {debye:.5e} bohr")
print(f"Plasma frequency in atomic units: {frequency:.5e} a.u.")
print(f"Debye length: {debye_angstrom:.4e} angstrom")
print(f"Debye length converted: {debye_angstrom * 1e-7:.4f} mm")
print(f"Plasma quantum hbar*w: {frequency * hartree_ev:.4e} eV")
print(f"Plasma period: {period_ps:.2f} ps")
print(f"Plasma period converted: {period_ps * 1e-3:.4f} ns")
print(f"Inverse plasma frequency 1/w: {time_au_ps / frequency:.2f} ps")
print(f"Thermal speed: {debye_angstrom * frequency / time_au_ps:.1f}"
      " angstrom/ps")
print(f"Electrons in a Debye cube: {density * debye**3:.4e}")
print(f"Chosen dx/lambda: {grid_ratio:.2f}")
print(f"Chosen w*dt: {step_ratio:.2f}")
print(f"Cell size dx: {cell_angstrom:.4e} angstrom")
print(f"Cell size converted: {cell_angstrom * 1e-7:.4f} mm")
print(f"Time step dt: {step_ps:.3f} ps")
print(f"Time step converted: {step_ps * 1e-12:.4e} s")
print(f"Leapfrog limit 2/w: {2 * time_au_ps / frequency:.2f} ps")
print(f"Steps per plasma period: {period / step:.2f}")
print(f"Model gap: {gap_angstrom:.3e} angstrom")
print(f"Cells needed across gap: {int(np.ceil(gap_angstrom / cell_angstrom))}")
print(f"Weak-potential e-fold distance/lambda: {weak_distance / debye:.5f}")
print(f"E-fold distance/lambda from phi=-T: {strong_distance / debye:.5f}")
print(f"Sheet-model period: {measured_period * time_au_ps:.2f} ps")
print(f"Leapfrog frequency error: {100 * (measured_leap - 1):.4f} percent")
print(f"Screening error, grid equation alone: {100 * (measured_screen - 1):.4f} percent")
print(f"Leapfrog peak at w*dt=1.99: {stable_peak:.4f} initial amplitudes")
print(f"Leapfrog peak at w*dt=2.01: {unstable_peak:.3e} initial amplitudes")
print(f"Thermal travel per step: {cell_crossing:.3f} cells")
print(f"Speed for one cell per step: {speed_limit:.2f} thermal speeds")
print(f"Fraction above that speed: {fast_fraction:.3e}")
print(f"PIC box length: {box:.0f} Debye lengths")
print(f"PIC simulation electrons: {particle_count}")
print(f"PIC steps: {run_steps}")
print(f"PIC duration: {run_steps * step / period:.2f} plasma periods")
print("PIC temperature average: last 200 steps")
print(f"PIC final temperature, dx=0.5 lambda: "
      f"{temperature_ev * fine_heat:.3f} eV")
print(f"PIC final temperature, dx=2 lambda: "
      f"{temperature_ev * middle_heat:.3f} eV")
print(f"PIC final temperature, dx=20 lambda: "
      f"{temperature_ev * coarse_heat:.3f} eV")

# Finite particle number and the initially field-free load permit
# a few percent exchange between kinetic and field energy.
assert abs(fine_heat - 1) < 0.04
assert coarse_heat > 1.10
print("no test failed")
```

Printed output:

```
Electron density: 1.000e-14 angstrom^-3
Electron temperature: 3.000 eV
Density in atomic units: 1.48185e-15 bohr^-3
Temperature in atomic units: 0.110248 hartree
Debye length in atomic units: 2.43320e+06 bohr
Plasma frequency in atomic units: 1.36460e-07 a.u.
Debye length: 1.2876e+06 angstrom
Debye length converted: 0.1288 mm
Plasma quantum hbar*w: 3.7133e-06 eV
Plasma period: 1113.75 ps
Plasma period converted: 1.1138 ns
Inverse plasma frequency 1/w: 177.26 ps
Thermal speed: 7263.9 angstrom/ps
Electrons in a Debye cube: 2.1347e+04
Chosen dx/lambda: 0.50
Chosen w*dt: 0.10
Cell size dx: 6.4380e+05 angstrom
Cell size converted: 0.0644 mm
Time step dt: 17.726 ps
Time step converted: 1.7726e-11 s
Leapfrog limit 2/w: 354.52 ps
Steps per plasma period: 62.83
Model gap: 2.000e+08 angstrom
Cells needed across gap: 311
Weak-potential e-fold distance/lambda: 1.00105
E-fold distance/lambda from phi=-T: 1.10508
Sheet-model period: 1113.75 ps
Leapfrog frequency error: 0.0417 percent
Screening error, grid equation alone: 1.0238 percent
Leapfrog peak at w*dt=1.99: 1.0000 initial amplitudes
Leapfrog peak at w*dt=2.01: 1.056e+43 initial amplitudes
Thermal travel per step: 0.200 cells
Speed for one cell per step: 5.00 thermal speeds
Fraction above that speed: 5.733e-07
PIC box length: 320 Debye lengths
PIC simulation electrons: 16000
PIC steps: 3000
PIC duration: 47.75 plasma periods
PIC temperature average: last 200 steps
PIC final temperature, dx=0.5 lambda: 2.981 eV
PIC final temperature, dx=2 lambda: 3.029 eV
PIC final temperature, dx=20 lambda: 5.806 eV
no test failed
```
